# Why an ideal parabolic well absorbs at its bare frequency

A wide quantum well whose conduction-band edge rises as \(z^2\) is filled with electrons. Their repulsion spreads them out, and the potential each one feels, the parabola plus the mean field of the others, becomes nearly flat. In the well computed below, the spacing of the two lowest subbands falls from 5.84 meV when the well is empty to 0.40 meV when it is almost full. One might expect far-infrared absorption to follow the spacing down, but in the ideal model it stays at 5.84 meV. Why does the light not see the subbands?

## What uniform light can push

Take \(N\) electrons of charge \(-e\) and constant, isotropic effective mass \(m\), free to move in the plane:

\[
H_0=\sum_i\left[\frac{\mathbf p_i^2}{2m}+\frac{m\omega_0^2}{2}z_i^2\right]+\sum_{i<j}u(\mathbf r_i-\mathbf r_j).
\]

The pair energy \(u\) may have any strength and shape, provided that it depends on the separation alone. Neutralizing donors sit in two equal sheets, one on each side, whose fields cancel between them. The light has a field \(E(t)\) along \(z\), uniform over the electrons, and adds \(eE(t)\sum_i z_i\) to the energy. Here \(E\) is the applied field inside the dielectric; the electrons' own field is already in \(u\). Re-radiation and scattering are left out.

The light couples to the mean position \(Z=\frac1N\sum_i z_i\) and to nothing else. Let \(P=\sum_i p_{zi}\). Each pair energy commutes with \(P\), because

\[
[p_{zi}+p_{zj},u(\mathbf r_i-\mathbf r_j)]
=-i\hbar\left(\frac{\partial u}{\partial z_i}+\frac{\partial u}{\partial z_j}\right)=0 :
\]

the two derivatives are equal and opposite, which is Newton's third law. From \([p_z^2,z]=-2i\hbar p_z\) and \([z^2,p_z]=2i\hbar z\),

\[
[H_0,NZ]=-\frac{i\hbar}{m}P,\qquad [H_0,P]=i\hbar m\omega_0^2NZ. \tag{1}
\]

With \(\dot A=(i/\hbar)[H,A]\), and the light adding the force \(-eE\) on each electron,

\[
\dot Z=\frac{P}{Nm},\qquad \dot P=-m\omega_0^2NZ-NeE,
\]

\[
\ddot Z+\omega_0^2Z=-\frac{e}{m}E(t). \tag{2}
\]

Besides the constant mass, two facts were needed. Internal forces cancel in the total, and the total external force, \(-m\omega_0^2\sum_i z_i\), depends on the mean position alone because the force is linear in \(z\). Equation (2) contains neither \(N\) nor \(u\).

## The absorbed energy

Let the system start in a stationary state or a thermal mixture of such states. Expectation values of commutators with \(H_0\) vanish there, so by (1) both \(\langle Z\rangle\) and \(\langle P\rangle\) start at zero. Write \(\bar z=\langle Z\rangle\) and \(\zeta=\dot{\bar z}+i\omega_0\bar z\). Then

\[
\dot\zeta=\ddot{\bar z}+i\omega_0\dot{\bar z}
=-\omega_0^2\bar z-\frac em E+i\omega_0\dot{\bar z}
=i\omega_0\zeta-\frac em E,
\]

and after a pulse has passed,

\[
|\zeta|=\frac em\,|\tilde E(\omega_0)|,\qquad \tilde E(\omega_0)=\int E(t)e^{-i\omega_0t}dt .
\]

The work done by the light is force times velocity. Replacing \(-eE\) by means of (2),

\[
\begin{aligned}
W&=-Ne\int E\,\dot{\bar z}\,dt
=Nm\int(\ddot{\bar z}+\omega_0^2\bar z)\dot{\bar z}\,dt\\
&=\frac{Nm}{2}\left(\dot{\bar z}^2+\omega_0^2\bar z^2\right)_{\rm end}
=\frac{Ne^2}{2m}|\tilde E(\omega_0)|^2 .
\end{aligned}
\]

The electrons take energy from the Fourier component at \(\omega_0\) and from no other. Within the model this holds at any field strength. The electron number sets how much is absorbed, not where the line lies.

## The same result in terms of levels

The interacting system has many excitations whose energies do depend on \(u\). To see why they stay dark, define

\[
C^\dagger=\sqrt{\frac{m\omega_0}{2\hbar N}}\left(NZ-\frac{iP}{m\omega_0}\right).
\]

By (1), the commutator of \(H_0\) with the bracket is

\[
-\frac{i\hbar}{m}P-\frac{i}{m\omega_0}\left(i\hbar m\omega_0^2NZ\right)
=\hbar\omega_0\left(NZ-\frac{iP}{m\omega_0}\right),
\]

so \([H_0,C^\dagger]=\hbar\omega_0C^\dagger\). Between eigenstates \(a\) and \(b\) this reads

\[
(E_b-E_a-\hbar\omega_0)\langle b|C^\dagger|a\rangle=0 .
\]

Hence \(C^\dagger\) joins only levels that lie \(\hbar\omega_0\) apart, and \(C\) does the same downwards. Adding the two operators gives \(NZ=\sqrt{\hbar N/2m\omega_0}\,(C+C^\dagger)\), so the dipole has no other matrix elements.

The oscillator strength per electron is

\[
f_{ba}=\frac{2m}{\hbar^2N}(E_b-E_a)|\langle b|NZ|a\rangle|^2 .
\]

From \([z_i,p_{zi}]=i\hbar\) one finds \([C,C^\dagger]=1\). Upward transitions count positively and downward ones negatively, so

\[
\sum_bf_{ba}=\frac{2m}{\hbar^2N}\,\frac{\hbar N}{2m\omega_0}\,\hbar\omega_0\,
\langle a|CC^\dagger-C^\dagger C|a\rangle=1 .
\]

The single line carries the whole strength from every initial state, and a thermal average leaves it unchanged.

A small correlated system shows bright and dark levels side by side. Three spin-polarized electrons in one dimension repel through \(g\hbar\omega_0\exp[-(z_i-z_j)^2/2s^2]\), with \(s\) equal to 1.5 oscillator lengths \(\ell=\sqrt{\hbar/m\omega_0}\). Their Hamiltonian was diagonalized without separating the centre of mass. For \(g=0\), 1 and 4 the lowest dark excitation from the ground state moves from 2.000 to 1.834 to \(1.667\,\hbar\omega_0\). The bright line stays at \(1.00000\,\hbar\omega_0\) with \(f=1.00000\).

## What happens to the subbands

In the Hartree description each electron moves in \(V_{\rm tot}=V+V_H\), where \(V=m\omega_0^2z^2/2\). For volume density \(n(z)\) and permittivity \(\varepsilon\), Poisson's equation for the electron energy is \(V_H''=-e^2n/\varepsilon\). Therefore

\[
V_{\rm tot}''=m\omega_0^2-\frac{e^2n}{\varepsilon}, \tag{3}
\]

which vanishes at the density \(n_0=\varepsilon m\omega_0^2/e^2\). A wide, well-filled well approaches a slab of this density, with a flat bottom and closely spaced subbands. Read backwards, \(\omega_0^2=e^2n_0/\varepsilon m\): the bare frequency is the plasma frequency of the slab.

How much the flattening lowers the transition energies follows from a sum rule valid for any confinement \(V(z)\). Equation (1) still gives \((E_b-E_a)\langle b|NZ|a\rangle=-(i\hbar/m)\langle b|P|a\rangle\), so

\[
\begin{aligned}
\sum_bf_{ba}(E_b-E_a)^2
&=\frac{2m}{\hbar^2N}\,\frac{\hbar^2}{m^2}\sum_b(E_b-E_a)|\langle b|P|a\rangle|^2\\
&=\frac{2}{mN}\,\frac12\langle a|[P,[H_0,P]]|a\rangle
=\frac{\hbar^2}{m}\langle V''\rangle . 
\end{aligned}\tag{4}
\]

The second line uses \(\langle[P,[H_0,P]]\rangle=2\langle PH_0P\rangle-\langle P^2H_0+H_0P^2\rangle\), then \([H_0,P]=i\hbar\sum_iV'(z_i)\) and \([P,i\hbar V']=\hbar^2V''\). The bracket \(\langle V''\rangle\) is an average over the electrons. Only for a parabola is it independent of how they are distributed.

Now apply (4) to independent electrons in the frozen potential \(V_{\rm tot}\). With sheet density \(N_s=\int n\,dz\), equation (3) gives the strength-weighted mean square of the subband transition energies:

\[
\langle E^2\rangle_{\rm sub}=(\hbar\omega_0)^2-\frac{\hbar^2e^2}{\varepsilon mN_s}\int n^2dz . \tag{5}
\]

The lowering is real, but \(V_{\rm tot}\) does not stay frozen when the electrons move. If the cloud shifts rigidly by \(Z\), its Hartree potential becomes \(V_H(z-Z)\approx V_H-ZV_H'\). The change exerts the force \(ZV_H''=-Ze^2n/\varepsilon\) on an electron. Averaged over the cloud and divided by \(-mZ\), this adds

\[
\frac{e^2}{\varepsilon mN_s}\int n^2dz
\]

to the squared frequency, which is the term missing from (5). The depolarization field gives back what the static mean field took away, because both are the same internal force.

The cloud does move rigidly. In a frame that follows \(Z(t)\), with \(z=z'+Z\), the Hartree potential is at rest. The potential energy linear in \(z'\) has three parts, from the parabola, the acceleration of the frame and the light:

\[
\left(m\omega_0^2Z+m\ddot Z+eE\right)z' .
\]

It vanishes when \(Z\) obeys (2). Every subband wavefunction then keeps its shape in the moving frame, and no subband is excited relative to the cloud. The subband spacing describes moving one electron while the others stay put, which uniform light does not do.

## A well with numbers

Choose rough values typical of a graded GaAs/AlGaAs well: total width \(w=200\) nm, depth \(\Delta=150\) meV at the edges, \(m=0.067\,m_0\) and relative permittivity 12.9. Setting \(m\omega_0^2(w/2)^2/2=\Delta\) gives

\[
\hbar\omega_0=\frac{2\hbar}{w}\sqrt{\frac{2\Delta}{m}}=5.841\ {\rm meV},
\]

or 1.412 THz (47.1 cm\(^{-1}\)). The flattening density is \(n_0=2.14\times10^{16}\) cm\(^{-3}\). At \(N_s=2\times10^{11}\) cm\(^{-2}\) the slab width is \(N_s/n_0=93.5\) nm.

The subbands were computed self-consistently at Hartree level, without exchange and correlation. For the absorption, let \(a\) label a pair of subbands \(i<j\), with spacing \(E_a\), difference of sheet populations \(\Delta n_a\) and real product \(\rho_a=\varphi_i\varphi_j\). The density change is \(\sum_aq_a\rho_a\). First-order motion of the density matrix element \(c_a\) between \(j\) and \(i\) obeys

\[
i\hbar\dot c_a=E_ac_a+\Delta n_a v_a,\qquad v_a=\int\rho_a\,\delta V_H\,dz .
\]

With \(c_a=(q_a+is_a)/2\), the imaginary part is \(\hbar\dot q_a=E_as_a\) and the real part is \(-\hbar\dot s_a=E_aq_a+2\Delta n_av_a\). Eliminating \(s_a\),

\[
\hbar^2\ddot q_a=-E_a^2q_a-2E_a\Delta n_a\sum_bK_{ab}q_b,
\]

\[
K_{ab}=-\frac{e^2}{2\varepsilon}\iint\rho_a(z)|z-z'|\rho_b(z')\,dz\,dz' .
\]

The normal modes of these coupled equations are the collective excitations; those that carry a dipole along \(z\) are the absorption lines. Rigid motion is not put in by hand.

| \(N_s\) (\(10^{11}\) cm\(^{-2}\)), \(T\) | \(E_1-E_0\) (meV) | Absorbed (meV) |
|---|---|---|
| 1, 10 K | 2.550 | 5.841 |
| 2, 10 K | 1.199 | 5.841 |
| 4, 10 K | 0.404 | 5.841 |
| 2, 77 K | 1.872 | 5.841 |

In each case the line has \(f=1.00000\). The spacings are Hartree values: a local-density exchange-correlation potential moves them to 2.82, 1.20, 0.385 and 1.88 meV, while the line, with the matching term in the response, stays at \(\hbar\omega_0\). At \(2\times10^{11}\) cm\(^{-2}\) and 10 K, the mean square (5) is 4.516 meV\(^2\) and the depolarization term is 29.604 meV\(^2\). They add to 34.120 meV\(^2\), against \((\hbar\omega_0)^2=34.119\) meV\(^2\). At \(4\times10^{11}\) cm\(^{-2}\) the depolarization term supplies \(31.861/34.119=93\,\%\) of the total squared frequency, so in this division the line is mainly a plasma oscillation. At fixed \(N_s=2\times10^{11}\) cm\(^{-2}\), heating to 77 K lowers that term to 25.517 meV\(^2\): the charge is more spread out and \(\int n^2dz\) is smaller. The subband part rises to 8.603 meV\(^2\), and the sum is again 34.12 meV\(^2\).

## Where the argument fails

A force that is not linear in \(z\) couples the mean position to the internal motion. Adding \(0.02\,\hbar\omega_0(z/\ell)^4\) to the three-electron model puts its strongest line at \(1.147\,\hbar\omega_0\) for \(g=0\) and at \(1.230\,\hbar\omega_0\) for \(g=4\). Equation (4) makes this plausible: \(V''\) now grows with \(z^2\), and repulsion should push electrons outwards.

Real graded wells break the assumptions in several ways. The parabola ends at \(\pm w/2\), and a slab of density \(n_0\) fills it at \(n_0w=4.3\times10^{11}\) cm\(^{-2}\). Electrons can spill towards the donors at lower densities unless a barrier stops them at the edges. With a further 80 meV barrier step there and donor sheets at \(\pm120\) nm, the computed line does not move, to the digits printed, at 1 and \(2\times10^{11}\) cm\(^{-2}\). At \(4\times10^{11}\) cm\(^{-2}\) the strongest line rises by about 2.7 %, to 6.00 meV, and 14 % of the strength goes to other lines. (The 3 nm grid of the output gives 2.6 % and 5.99 meV; finer grids at the hard step add 0.002 meV. A local-density exchange-correlation term lowers the rise to about 2.3 %.)

The mass also grows with aluminium content. Take a fraction \(x=0.19(2z/w)^2\) and a mass \((0.067+0.083x)m_0\) for motion along \(z\), and let the parabola continue beyond \(\pm w/2\). The line then falls by 1.1 % at \(2\times10^{11}\) cm\(^{-2}\) and by 4.1 % at \(4\times10^{11}\) cm\(^{-2}\). This leaves out the effect of the graded mass on the in-plane energy. In the output, \(f\) for these two runs is still defined with the constant mass \(0.067\,m_0\), so the strengths of all lines add to the cloud average of \(0.067\,m_0/m(z)\), which is below 1. For these parameters the graded mass is the largest computed shift at both densities. The permittivity varies too, which spoils the dependence of \(u\) on separation alone; its mean relative drop at \(2\times10^{11}\) cm\(^{-2}\) is 0.4 %. With \(\varepsilon(z)\) in Poisson's equation, image self-energies left out, the line falls by about 0.3 % at \(2\times10^{11}\) cm\(^{-2}\) and 1.5 % at \(4\times10^{11}\) cm\(^{-2}\). Optical phonons also make \(\varepsilon\) about 0.5 % larger at \(\omega_0\) than at zero frequency, which weakens the depolarization term and lowers the line by roughly 0.2 % at \(2\times10^{11}\) cm\(^{-2}\).

Nonparabolicity makes moving electrons heavier. Take the band energy as \(k-k^2/E_g\), with \(k=\mathbf p^2/2m\), \(k_z=p_z^2/2m\) and gap \(E_g=1.52\) eV. Since \(\partial^2(k^2)/\partial p_z^2=(2k+4k_z)/m\), the inverse mass along \(z\) is reduced by the fraction \((2k+4k_z)/E_g\), and a rigidly moving cloud loses half that fraction in frequency. At \(2\times10^{11}\) cm\(^{-2}\) and 10 K the mean kinetic energies are 0.988 meV along \(z\) and 1.792 meV in the plane, so the shift is

\[
-\frac{(0.988+1.792)+2(0.988)}{1520}=-0.31\,\% .
\]

Scattering adds a friction term \(\dot Z/\tau\) to (2) and gives the line a width \(\hbar/\tau\). If \(\tau\) is taken from a mobility of \(10^5\) cm\(^2\)/Vs through \(\tau=m\mu/e\), the width is 0.17 meV, or 3 % of the photon energy.

Finally, the field must have a component along \(z\). An in-plane field pushes the centre of mass in directions without confinement and does not excite this line. Oblique incidence supplies the \(z\) component, at the price of an in-plane wavevector \(q\). If retardation is neglected, the Coulomb kernel \(e^{-q|z-z'|}/2q\) then replaces \(-|z-z'|/2\). Expanded, it is \(1/2q-|z-z'|/2+q(z-z')^2/4\); the constant exerts no force along \(z\), and the last term is smaller than the second by a factor of order \(q\) times the slab width. At 45° inside the semiconductor and \(2\times10^{11}\) cm\(^{-2}\) that product is 0.007, so this correction is small. For a travelling light wave, retardation matters at this same order: it turns the leading correction from a shift into a radiative width, about 0.02 meV here. The numerical output below gives the remaining values; among its mean squares, "bare" labels the subband part (5) and "field" the depolarization term, whereas "bare energy" means \(\hbar\omega_0\).

## Computed values

```
A: three fermions, energies in units of hbar*w0
repulsion 0: bright line 1.00000, f 1.00000, lowest dark 2.0000, rms miss 6 states 8.0e-14
repulsion 1: bright line 1.00000, f 1.00000, lowest dark 1.8344, rms miss 6 states 3.3e-06
repulsion 4: bright line 1.00000, f 1.00000, lowest dark 1.6673, rms miss 6 states 6.3e-05
control with 0.02 z^4: bright line 1.1468 (repulsion 0), 1.2301 (repulsion 4)
B: GaAs-like graded well, rough typical parameters
width 200 nm, depth 150 meV, mass 0.067 m0, permittivity 12.9
bare energy hbar*w0 = 5.8412 meV = 1.4124 THz = 47.11 cm^-1
oscillator length 13.95 nm
filling density n0 = 2.139e+16 cm^-3, n0*width = 4.277e+11 cm^-2
Ns 1e11 cm^-2, 10 K: slab n0 width 46.8 nm, E1-E0 2.550 meV
  absorbed 5.8412 meV, f 1.00000; mean squares (meV^2): bare 8.906 + field 25.213
Ns 2e11 cm^-2, 10 K: slab n0 width 93.5 nm, E1-E0 1.199 meV
  absorbed 5.8412 meV, f 1.00000; mean squares (meV^2): bare 4.516 + field 29.604
Ns 4e11 cm^-2, 10 K: slab n0 width 187.0 nm, E1-E0 0.404 meV
  absorbed 5.8412 meV, f 1.00000; mean squares (meV^2): bare 2.258 + field 31.861
Ns 2e11 cm^-2, 77 K: slab n0 width 93.5 nm, E1-E0 1.872 meV
  absorbed 5.8412 meV, f 1.00000; mean squares (meV^2): bare 8.603 + field 25.517
(hbar*w0)^2 = 34.119 meV^2
mean density for |z|<50 nm at 4e11 cm^-2: 2.138e+16 cm^-3
C: neglected effects (edge step 80 meV, donors at 120 nm, Al fraction at edge 0.19)
edges, Ns 1e11 cm^-2: strongest line 5.8412 meV, shift -0.000 %, f 1.000
edges, Ns 2e11 cm^-2: strongest line 5.8412 meV, shift 0.000 %, f 1.000
edges, Ns 4e11 cm^-2: strongest line 5.9945 meV, shift 2.626 %, f 0.859
mass, Ns 2e11 cm^-2: strongest line 5.7790 meV, shift -1.064 %, f 0.979
mass, Ns 4e11 cm^-2: strongest line 5.5999 meV, shift -4.131 %, f 0.847
Estimates for Ns 2e11 cm^-2 at 10 K:
mean kinetic energy: along z 0.988 meV, in plane 1.792 meV
nonparabolic band (gap 1.52 eV): shift -0.313 %
mean Al fraction 0.0162, relative drop of permittivity 0.356 %
in-plane wavevector times slab width at 45 degrees: 0.0070
radiative width at 45 degrees: 0.0205 meV
scattering width at mobility 1e+05 cm2/Vs: 0.173 meV
```
